# Optical spin polarization of photoelectrons from unstrained and strained GaAs: verification in Python

```python
# RESULT UNDER TEST: circularly polarized light (angular momentum +hbar along z)
# excites electrons at the GaAs band edge with spin polarization P = -1/2;
# a strain splitting of heavy and light holes raises |P| at the edge to 1.
# P = (up - down)/(up + down), spin measured along the light direction +z.
# Basis: valence orbitals X, Y, Z times spin up, down; conduction orbital S.
# Energies in eV; q is a scaled wave vector with q^2 = hbar^2 k^2/(2 m0) in eV.
# H0: valence Hamiltonian at k = 0; K: valence kinetic matrix (positive);
# so_gap: spin-orbit splitting; delta: linear heavy-light splitting by strain.
# Model: six valence bands, parabolic conduction band, constant S-P matrix element.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

# ---- rough typical GaAs parameters and chosen example values ----
g1, g2, g3 = 7.0, 2.1, 2.9          # Luttinger parameters
mass_c = 0.067                      # conduction mass / m0
so_gap, gap = 0.34, 1.42            # eV, 300 K
shear_b, hydro_a = -1.8, -8.5       # deformation potentials, eV
c11, c12 = 120.0, 54.0              # GPa
a_gaas, a_gap = 0.565, 0.545        # lattice constants, nm
phosphorus, retained = 0.30, 0.80   # alloy fraction, retained misfit fraction
temperature, holes_cm3 = 300.0, 5e18
broadening, operating = 0.010, 0.020  # rms width and excess photon energy, eV
diffusion, spin_time = 40.0, 60e-12   # cm^2/s, s
thin, thick = 100.0, 1000.0           # layer thicknesses, nm
kT = sc.k * temperature / sc.e
inv_c = 1 / mass_c

# ---- angular momentum and optical operators ----
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
L = -1j * levi
LS = sum(np.kron(L[i], sigma[i] / 2) for i in range(3))
Jz = np.kron(L[2], I2) + np.kron(I3, sigma[2] / 2)
light = np.array([[1, 1j, 0]]) / np.sqrt(2)
optical = np.kron(light, I2)        # valence state -> conduction (up, down)


def edge_hamiltonian(so, delta):
    strain = np.diag([delta / 2, delta / 2, -delta])
    return so * (2 * LS - I6) / 3 + np.kron(strain, I2)


def kinetic(q):
    """Valence kinetic matrices for an array of vectors q."""
    big, small, cross = g1 + 4 * g2, g1 - 2 * g2, 6 * g3
    orb = cross * np.einsum('ni,nj->nij', q, q)
    diag = small * np.sum(q**2, axis=1)[:, None] + (big - small - cross) * q**2
    orb = orb + diag[:, :, None] * I3
    return np.einsum('nij,st->nisjt', orb, I2).reshape(-1, 6, 6)


# ---- directions: one octant represents all by fourfold axis and inversion ----
x, w = np.polynomial.legendre.leggauss(16)
cos_t, w_t = (x + 1) / 2, w / 2
phi = (np.arange(12) + 0.5) * np.pi / 24
ct, ph = [v.ravel() for v in np.meshgrid(cos_t, phi, indexing='ij')]
st = np.sqrt(1 - ct**2)
dirs = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
dir_weights = np.repeat(w_t, len(phi)) / len(phi)


def inverse_root(directions):
    return np.linalg.inv(np.linalg.cholesky(kinetic(directions) + inv_c * I6))


roots = inverse_root(dirs)


def rates(excess, H0, fermi=None, kt=kT, bands=slice(None),
          root=roots, weights=dir_weights):
    """Spectral rates (up, down) at an excess photon energy above threshold."""
    shift = excess - np.linalg.eigvalsh(H0)[-1]
    root_h = root.conj().transpose(0, 2, 1)
    kappa, v = np.linalg.eigh(root @ (H0 + shift * I6) @ root_h)
    strength = np.abs(optical @ (root_h @ v))**2
    kappa = np.maximum(kappa, 0)
    spectral = 2 * np.pi * np.sqrt(kappa)
    if fermi is not None:
        level = inv_c * kappa - shift
        spectral = spectral / (1 + np.exp((level - fermi) / kt))
    per_band = np.einsum('n,nb,nsb->sb', weights, spectral, strength)
    return per_band[:, bands].sum(axis=1)


def pol(r):
    return (r[0] - r[1]) / (r[0] + r[1])


# ---- zone-centre transition strengths from diagonalized states ----
values, states = np.linalg.eigh(10 * LS + Jz)


def strengths(ls, m):
    index = np.argmin(abs(values - (10 * ls + m)))
    assert abs(values[index] - (10 * ls + m)) < 1e-10
    return np.abs(optical @ states[:, index])**2


hh, lh, so_state = strengths(.5, -1.5), strengths(.5, -.5), strengths(-1, -.5)
assert np.allclose(hh, [0, 1]) and np.allclose(lh, [1 / 3, 0])
assert np.allclose(so_state, [2 / 3, 0])
for ls, m in [(.5, .5), (.5, 1.5), (-1, .5)]:
    assert np.allclose(strengths(ls, m), 0)
P_centre, P_all = pol(hh + lh), pol(hh + lh + so_state)
assert abs(P_centre + 0.5) < 1e-12 and abs(P_all) < 1e-12

# ---- unstrained edge at finite k: warped bands, each band separately ----
H_bulk = edge_hamiltonian(so_gap, 0)
tiny = 1e-5
P_bulk = pol(rates(tiny, H_bulk))
P_heavy = pol(rates(tiny, H_bulk, bands=slice(4, 6)))
P_light = pol(rates(tiny, H_bulk, bands=slice(2, 4)))
P_filled = pol(rates(tiny, H_bulk, fermi=-3e-6, kt=2e-6))
for value in (P_bulk, P_heavy, P_light, P_filled):
    assert abs(value + 0.5) < 1e-3
axis_root = inverse_root(np.array([[0., 0., 1.]]))
P_axis = pol(rates(tiny, H_bulk, root=axis_root, weights=np.ones(1)))
dos_ratio = ((inv_c + g1 + 2 * g2) / (inv_c + g1 - 2 * g2))**1.5
assert abs(P_axis + (3 * dos_ratio - 1) / (3 * dos_ratio + 1)) < 1e-3
assert abs(pol(rates(0.05, edge_hamiltonian(0, 0)))) < 1e-10

# ---- strain and threshold of the example layer (no gap narrowing by doping) ----
a_sub = a_gaas + phosphorus * (a_gap - a_gaas)
misfit = (a_sub - a_gaas) / a_gaas
e_par = retained * misfit
e_zz = -2 * c12 / c11 * e_par
elastic = minimize_scalar(lambda s: c11 * (2 + s * s) / 2 + c12 * (1 + 2 * s))
assert abs(elastic.x * e_par - e_zz) < 1e-6
delta = 2 * shear_b * (e_par - e_zz)
H_str = edge_hamiltonian(so_gap, delta)
edges = np.linalg.eigvalsh(H_str)
lh_edge = (-so_gap - delta / 2
           + np.sqrt((so_gap - delta / 2)**2 + 2 * delta**2)) / 2
assert abs(edges[5] - delta / 2) < 1e-10 and abs(edges[3] - lh_edge) < 1e-10
splitting = edges[5] - edges[3]
hydro_shift = hydro_a * (2 * e_par + e_zz)
threshold = gap + hydro_shift - edges[5]
wavelength = sc.h * sc.c / (threshold * sc.e) * 1e9

# ---- strained edge limits and growth of the finite-k loss ----
P_compressed = pol(rates(tiny, H_str))
P_tensile = pol(rates(tiny, edge_hamiltonian(so_gap, -delta)))
assert abs(P_compressed + 1) < 1e-3 and abs(P_tensile - 1) < 1e-3
loss_ratio = (1 + pol(rates(1e-3, H_str))) / (1 + pol(rates(5e-4, H_str)))
assert abs(loss_ratio - 4) < 0.2


# ---- brute-force k-space sum against the spectral formula ----
def octant(H0, qmax, n):
    """Valence energies, strengths and q^2 on a midpoint grid in one octant."""
    line = (np.arange(n) + 0.5) * qmax / n
    q = np.stack(np.meshgrid(line, line, line), axis=-1).reshape(-1, 3)
    energy, u = np.linalg.eigh(H0 - kinetic(q))
    return energy, np.abs(optical @ u)**2, np.sum(q**2, axis=1), (qmax / n)**3


limit = 0.08
energy, strength, q2, cell = octant(H_str, 0.073, 28)
transition = inv_c * q2[:, None] - energy + edges[5]
direct = 8 * cell * np.einsum('nb,nsb->s', transition < limit, strength)
t = (np.arange(60) + 0.5) / 60
spectral_sum = sum(rates(limit * s * s, H_str) * 2 * limit * s / 60 for s in t)
assert np.all(abs(direct / spectral_sum - 1) < 0.02)
assert abs(pol(direct) - pol(spectral_sum)) < 0.01

# ---- hole filling of the doped strained layer ----
to_density = 8 * (2 * sc.m_e * sc.e)**1.5 / (2 * np.pi * sc.hbar)**3 * 1e-6


def hole_density(fermi, grid):
    return to_density * grid[3] * np.sum(1 / (1 + np.exp((fermi - grid[0]) / kT)))


# The occupation of a hole state is 1/(1 + exp((fermi - E)/kT)).
fine, coarse = octant(H_str, 0.42, 30), octant(H_str, 0.42, 24)
fermi = brentq(lambda f: hole_density(f, fine) - holes_cm3, -0.15, 0.3)
assert abs(hole_density(fermi, coarse) / holes_cm3 - 1) < 0.02

# ---- broadening and hole filling at the operating photon energy ----
energies = (np.arange(90) + 0.5) * 1e-3
gauss = np.exp(-((energies - operating) / broadening)**2 / 2)
P_ideal = pol(rates(operating, H_str))
P_broad = pol(sum(g * rates(e, H_str) for g, e in zip(gauss, energies)))
P_doped = pol(sum(g * rates(e, H_str, fermi) for g, e in zip(gauss, energies)))
assert abs(P_doped) < abs(P_broad) < abs(P_ideal)

# ---- spin loss during diffusion to the emitting face ----
# Assumes uniform generation and immediate exit at the face. In the thick layer,
# absorption of light entering through that face would raise the retained spin.
spin_length = np.sqrt(diffusion * spin_time) * 1e7   # nm


def retained_spin(d):
    return np.tanh(d / spin_length) / (d / spin_length)


def retained_numeric(d, n=400):
    h = 1 / n
    matrix = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    matrix[0, 0], matrix[-1, -1] = 3, 1
    matrix = matrix / h**2 + (d / spin_length)**2 * np.eye(n)
    return 2 * np.linalg.solve(matrix, np.ones(n))[0] / h


for d in (thin, thick):
    assert abs(retained_spin(d) - retained_numeric(d)) < 1e-3
confinement = (sc.hbar * np.pi / (thin * 1e-9))**2 / (2 * mass_c * sc.m_e) / sc.e


def show(label, value, unit='', digits=2):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('INPUTS (rough typical or chosen values)')
print(f'Luttinger parameters: {g1}, {g2}, {g3}; conduction mass: {mass_c} m0')
print(f'gap: {gap} eV; spin-orbit splitting: {so_gap} eV')
print(f'deformation potentials b, a: {shear_b}, {hydro_a} eV')
print(f'C11, C12: {c11}, {c12} GPa; lattice GaAs, GaP: {a_gaas}, {a_gap} nm')
print(f'phosphorus fraction: {phosphorus}; retained misfit: {retained}')
print(f'temperature: {temperature} K; hole density: {holes_cm3:.1e} cm^-3')
print(f'diffusion: {diffusion} cm2/s; spin lifetime: {spin_time*1e12:.0f} ps')
print(f'layer thicknesses: {thin:.0f} and {thick:.0f} nm')
print('UNSTRAINED GaAs')
show('rate heavy hole -3/2 to down', hh[1], digits=4)
show('rate light hole -1/2 to up', lh[0], digits=4)
show('rate split-off -1/2 to up', so_state[0], digits=4)
show('P from zone-centre rates', 100 * P_centre, '%')
show('P with split-off band at equal weight', 100 * abs(P_all), '%')
show('P at threshold, all directions', 100 * P_bulk, '%')
show('P heavy-hole band alone', 100 * P_heavy, '%')
show('P light-hole band alone', 100 * P_light, '%')
show('joint density-of-states ratio r, k along z', dos_ratio, digits=3)
show('P for k along z only', 100 * P_axis, '%')
for e in (0.05, 0.10):
    show(f'P at {1000*e:.0f} meV excess', 100 * pol(rates(e, H_bulk)), '%')
print('STRAINED LAYER')
show('full misfit', 100 * misfit, '%', 3)
show('in-plane strain', 100 * e_par, '%', 3)
show('normal strain', 100 * e_zz, '%', 3)
show('linear splitting delta', 1000 * delta, 'meV', 1)
show('heavy-hole edge shift', 1000 * edges[5], 'meV', 1)
show('light-hole edge shift', 1000 * edges[3], 'meV', 1)
show('heavy-light splitting with split-off mixing', 1000 * splitting, 'meV', 1)
show('hydrostatic gap shift', 1000 * hydro_shift, 'meV', 1)
show('threshold photon energy', threshold, 'eV', 3)
show('threshold wavelength', wavelength, 'nm', 0)
show('P at threshold, compression', 100 * P_compressed, '%')
show('P at threshold, equal and opposite strain', 100 * P_tensile, '%')
show('loss ratio when excess doubles (0.5 to 1 meV)', loss_ratio, digits=3)
for e in (0.005, 0.02, 0.04, 0.08, 0.12):
    show(f'P at {1000*e:.0f} meV excess', 100 * pol(rates(e, H_str)), '%')
print('NEGLECTED EFFECTS')
show('operating excess energy', 1000 * operating, 'meV', 0)
show('thermal energy kT', 1000 * kT, 'meV', 1)
show('rms level broadening', 1000 * broadening, 'meV', 0)
show('P with broadening', 100 * P_broad, '%')
show('Fermi level minus heavy-hole edge', 1000 * (fermi - edges[5]), 'meV', 1)
show('P with broadening and hole filling', 100 * P_doped, '%')
show('spin diffusion length', spin_length, 'nm', 0)
show('retained spin, thin layer', retained_spin(thin), digits=3)
show('retained spin, thick layer', retained_spin(thick), digits=3)
show('P emitted, thin strained layer', 100 * P_doped * retained_spin(thin), '%', 1)
show('P emitted, thick unstrained layer', 100 * P_bulk * retained_spin(thick), '%', 1)
show('electron confinement energy, thin layer', 1000 * confinement, 'meV')
print('no test failed')
```

Output:

```
INPUTS (rough typical or chosen values)
Luttinger parameters: 7.0, 2.1, 2.9; conduction mass: 0.067 m0
gap: 1.42 eV; spin-orbit splitting: 0.34 eV
deformation potentials b, a: -1.8, -8.5 eV
C11, C12: 120.0, 54.0 GPa; lattice GaAs, GaP: 0.565, 0.545 nm
phosphorus fraction: 0.3; retained misfit: 0.8
temperature: 300.0 K; hole density: 5.0e+18 cm^-3
diffusion: 40.0 cm2/s; spin lifetime: 60 ps
layer thicknesses: 100 and 1000 nm
UNSTRAINED GaAs
rate heavy hole -3/2 to down: 1.0000
rate light hole -1/2 to up: 0.3333
rate split-off -1/2 to up: 0.6667
P from zone-centre rates: -50.00 %
P with split-off band at equal weight: 0.00 %
P at threshold, all directions: -50.00 %
P heavy-hole band alone: -50.00 %
P light-hole band alone: -50.00 %
joint density-of-states ratio r, k along z: 1.789
P for k along z only: -68.59 %
P at 50 meV excess: -49.91 %
P at 100 meV excess: -49.61 %
STRAINED LAYER
full misfit: -1.062 %
in-plane strain: -0.850 %
normal strain: 0.765 %
linear splitting delta: 58.1 meV
heavy-hole edge shift: 29.1 meV
light-hole edge shift: -23.7 meV
heavy-light splitting with split-off mixing: 52.8 meV
hydrostatic gap shift: 79.4 meV
threshold photon energy: 1.470 eV
threshold wavelength: 843 nm
P at threshold, compression: -100.00 %
P at threshold, equal and opposite strain: 100.00 %
loss ratio when excess doubles (0.5 to 1 meV): 4.003
P at 5 meV excess: -99.96 %
P at 20 meV excess: -99.30 %
P at 40 meV excess: -97.24 %
P at 80 meV excess: -56.89 %
P at 120 meV excess: -48.31 %
NEGLECTED EFFECTS
operating excess energy: 20 meV
thermal energy kT: 25.9 meV
rms level broadening: 10 meV
P with broadening: -98.91 %
Fermi level minus heavy-hole edge: 0.6 meV
P with broadening and hole filling: -98.86 %
spin diffusion length: 490 nm
retained spin, thin layer: 0.986
retained spin, thick layer: 0.474
P emitted, thin strained layer: -97.5 %
P emitted, thick unstrained layer: -23.7 %
electron confinement energy, thin layer: 0.56 meV
no test failed
```
